\section*{Coulomb-enhanced spin-orbit splitting in t2g metals and its reduction by Hund coupling}

\section{What goes wrong}

Suppose the spin-orbit constant of a $t_{2g}$ metal is put into a band model and the Coulomb interaction is then assumed to affect only charge and magnetism. If the Hund coupling $J$ is less than a third of the intra-orbital repulsion $U$, the calculated spin-orbit splitting is then too small at the mean-field level. The interaction acts on the orbital--spin coherence that spin-orbit coupling creates, and it returns a field of the same form. In the model paramagnet worked out below, a bare splitting of 0.15 eV becomes 0.55 eV without Hund coupling and 0.25 eV with $J=0.3$ eV. The opposite mistake is also possible: a constant fitted to an already enhanced splitting, then used in a calculation that generates the enhancement, counts it twice.

\section{The local problem}

Let the crystal be cubic and paramagnetic, with the $e_g$ states far enough away to be neglected. The one-electron coupling is $\zeta\,\mathbf l\cdot\mathbf s$ with $\zeta>0$, where $\mathbf l$ is the true orbital moment, in units of $\hbar$, projected on $(yz,xz,xy)$. In this basis
\begin{equation}
(l_k)_{mm'}=i\epsilon_{kmm'},\qquad [l_x,l_y]=-il_z .
\end{equation}
For instance, $l_z|xz\rangle=i|yz\rangle$. The operator $\tilde{\mathbf l}=-\mathbf l$ therefore obeys the usual algebra with $\tilde l=1$. With $\mathbf j=\tilde{\mathbf l}+\mathbf s$,
\begin{equation}
\mathbf l\cdot\mathbf s=-\tfrac12\left[j(j+1)-2-\tfrac34\right]
=\begin{cases}-\tfrac12,& j=\tfrac32\ \text{(four states)}\\ +1,& j=\tfrac12\ \text{(two states).}\end{cases}
\end{equation}
The quartet is lower and the bare splitting is $\tfrac32\zeta$. Also $\mathrm{Tr}\,\mathbf l\cdot\mathbf s=0$ and $\mathrm{Tr}(\mathbf l\cdot\mathbf s)^2=4\cdot\tfrac14+2=3$.

Define $\rho_{ab}=\langle c_b^\dagger c_a\rangle$ on one site. Unbroken cubic symmetry, acting on orbitals and spin together, makes $\rho$ constant within the quartet and within the doublet. It is thus a combination of the unit matrix and $\mathbf l\cdot\mathbf s$. Taking traces with each fixes the coefficients:
\begin{equation}
\rho=\frac n6+A,\qquad A=\frac{\Lambda}{3}\,\mathbf l\cdot\mathbf s,\qquad \Lambda=\langle\mathbf l\cdot\mathbf s\rangle ,
\label{rho}
\end{equation}
with $n$ electrons per site. The occupations per state are $f_{3/2}=n/6-\Lambda/6$ and $f_{1/2}=n/6+\Lambda/3$, so
\begin{equation}
f_{3/2}-f_{1/2}=-\Lambda/2 .
\label{fdiff}
\end{equation}

\section{Why the interaction feeds back}

The Kanamori interaction is
\begin{align}
H_{\rm int}={}&U\sum_m n_{m\uparrow}n_{m\downarrow}
+U'\sum_{m\ne m'}n_{m\uparrow}n_{m'\downarrow}
+(U'-J)\sum_{m<m',\sigma}n_{m\sigma}n_{m'\sigma}\nonumber\\
&-J\sum_{m\ne m'}c^\dagger_{m\uparrow}c_{m\downarrow}c^\dagger_{m'\downarrow}c_{m'\uparrow}
+J\sum_{m\ne m'}c^\dagger_{m\uparrow}c^\dagger_{m\downarrow}c_{m'\downarrow}c_{m'\uparrow}.
\end{align}
Evaluate it with Wick's theorem in the state (\ref{rho}). Since $(l_k)_{mm}=0$, $A$ connects different orbitals only. The intra-orbital $U$ therefore sees just the mean occupation $n/6$. There are three $U$ pairs, six $U'$ pairs and six $U'-J$ pairs, which gives the Hartree energy
\begin{equation}
E_H=\left[3U+6U'+6(U'-J)\right]\frac{n^2}{36}=\frac{U+4U'-2J}{12}\,n^2 .
\end{equation}
The density terms also give the exchange energy
\begin{equation}
-U'\sum_{m\ne m'}|A_{m\uparrow,m'\downarrow}|^2-(U'-J)\sum_{m<m',\sigma}|A_{m\sigma,m'\sigma}|^2 .
\end{equation}
The last two terms of $H_{\rm int}$ contribute, for each ordered pair $m\neq m'$,
\begin{align}
\text{spin exchange:}\quad&+J A_{m'\uparrow,m\uparrow}A_{m\downarrow,m'\downarrow},\\
\text{pair hopping:}\quad&+J A_{m'\uparrow,m\uparrow}A_{m'\downarrow,m\downarrow}
-J A_{m'\downarrow,m\uparrow}A_{m'\uparrow,m\downarrow}.
\end{align}
The plus sign in the first arises from $\langle c_{m\downarrow}c^\dagger_{m'\downarrow}\rangle=-A_{m\downarrow,m'\downarrow}$. The matrices $l_k$ are antisymmetric in the orbital indices, so $A_{m'\downarrow,m\downarrow}=-A_{m\downarrow,m'\downarrow}$ and the two spin-diagonal products cancel. Antisymmetry and hermiticity give $A_{m'\uparrow,m\downarrow}=-A_{m\uparrow,m'\downarrow}=-A^*_{m'\downarrow,m\uparrow}$, so the remaining product is $+J|A_{m'\downarrow,m\uparrow}|^2$. This changes the coefficient $-U'$ of the spin-flip part into $-(U'-J)$. Each sum contains half of the corresponding elements of $\mathrm{Tr}A^2$, hence
\begin{equation}
E_F=-\frac{U'-J}{2}\mathrm{Tr}A^2
=-\frac{U'-J}{2}\,\frac{\Lambda^2}{9}\,3
=-\frac{U'-J}{6}\Lambda^2 .
\label{EF}
\end{equation}

The Hartree--Fock field is the derivative of the energy with respect to the density matrix. Its coefficient on $\mathbf l\cdot\mathbf s$ is $dE_F/d\Lambda$. The charge part shifts all six levels together and is absorbed by the chemical potential at fixed $n$. For a rotationally invariant interaction within $t_{2g}$, $U'=U-2J$, and
\begin{equation}
\boxed{\;\zeta_{\rm eff}=\zeta-\frac K3\Lambda,\qquad K=U-3J\;}
\label{main}
\end{equation}
The local splitting follows from (\ref{fdiff}):
\begin{equation}
\Delta_{\rm eff}=\tfrac32\zeta_{\rm eff}=\tfrac32\zeta+K(f_{3/2}-f_{1/2}).
\label{split}
\end{equation}
Spin-orbit coupling fills the quartet more than the doublet, so $\Lambda<0$. Exchange lowers the more occupied combinations relative to the less occupied ones. For $K>0$ the induced field therefore has the sign of the original coupling. The formula (\ref{EF}) was checked against direct evaluation in the 64-state Fock space, including cases with $U'$ independent of $U$.

\section{Why Hund coupling weakens the field}

In real orbitals, $\mathbf l\cdot\mathbf s$ polarisation is inter-orbital coherence, and its exchange energy is set by $U'-J$. At fixed $U$, Hund coupling lowers $U'$ by $2J$ and subtracts another $J$.

Hund coupling also favours large spin and large orbital moment, so one may ask why it does not support $\mathbf l\cdot\mathbf s$. The interaction can be written as
\begin{equation}
H_{\rm int}=\frac K2N(N-1)-2J\mathbf S^2-\frac J2\mathbf L^2+\frac52JN .
\end{equation}
In the paramagnet $\langle\mathbf S\rangle=\langle\mathbf L\rangle=0$, which leaves the Fock terms and a uniform charge shift. The two-body part of a squared one-body operator $O^2$ has Fock energy $-\mathrm{Tr}(o\rho o\rho)$ and field $-2o\rho o$. The three parts thus produce
\begin{equation}
-K\rho+4J\sum_i s_i\rho s_i+J\sum_i l_i\rho l_i .
\end{equation}
For spin one-half, $\sum_i\sigma_i\sigma_j\sigma_i=\sigma_j-2\sigma_j=-\sigma_j$, so $\sum_i s_is_js_i=-s_j/4$. For $\tilde l=1$,
\begin{equation}
\sum_i\tilde l_i\tilde l_j\tilde l_i=\tilde l_j\tilde{\mathbf l}^2+\sum_i[\tilde l_i,\tilde l_j]\tilde l_i=2\tilde l_j-\tilde l_j=\tilde l_j .
\end{equation}
Replacing $\tilde{\mathbf l}$ by $-\mathbf l$ changes the sign of both sides, so the same identity holds for $\mathbf l$. Acting on $A$, the spin term gives $-JA$ and the orbital term gives $+JA$. They cancel. What remains is $-KA$, with the repulsion reduced to $U-3J$.

\section{Self-consistency in a metal}

Let $g(z)=-\langle\mathbf l\cdot\mathbf s\rangle_z/3$ for bands with spin-orbit constant $z$ at fixed filling and temperature. Equation (\ref{main}) becomes
\begin{equation}
\zeta_{\rm eff}=\zeta+Kg(\zeta_{\rm eff}).
\label{loop}
\end{equation}
The free energy per site $F(z)$ of these bands is a minimum over trial states of given filling. Each trial value is linear in $z$, so the minimum is concave. Since $F'(z)=\langle\mathbf l\cdot\mathbf s\rangle_z$, we have $g'=-F''/3\ge0$. At $z=0$ spin-rotation symmetry gives $g(0)=0$. Hence $g\ge0$ for $z>0$, and it is positive once the bands respond.

Differentiating (\ref{loop}) at fixed $\zeta$ gives $d\zeta_{\rm eff}=g\,dK+Kg'\,d\zeta_{\rm eff}$, or
\begin{equation}
\frac{d\zeta_{\rm eff}}{dK}=\frac{g}{1-Kg'},\qquad
\left.\frac{d\zeta_{\rm eff}}{dJ}\right|_U=-\frac{3g}{1-Kg'} .
\label{slope}
\end{equation}
On the branch that grows continuously from $K=0$, $Kg'<1$ up to the point, if there is one, where $Kg'$ reaches one and the slope diverges; the statements below apply short of that point. Hund coupling then reduces $\zeta_{\rm eff}$ for any band structure within the stated assumptions. Enhancement requires $J<U/3$; it vanishes at $J=U/3$ and becomes a reduction beyond.

The quantity held fixed matters. At fixed $U'$, $K=U'-J$. The mean density repulsion over the 15 pairs of spin-orbitals is
\begin{equation}
\bar U=\frac{3U+6U'+6(U'-J)}{15}=U-2J,\qquad K=\bar U-J .
\end{equation}
This mean equals $U'$, so fixing one fixes the other. The factor 3 in (\ref{slope}) then becomes 1, but the sign survives. At fixed $U-3J$ there is no dependence on $J$ at this level.

\subsection{Weak spin-orbit coupling}

Suppose that without spin-orbit coupling each orbital forms its own band $\varepsilon_m(\mathbf k)$, with Fermi occupation $f_m$. The perturbation $V=z\,\mathbf l\cdot\mathbf s$ changes the density matrix by $\delta\rho$. The equilibrium density matrix commutes with the Hamiltonian, so to first order
\begin{equation}
V_{ab}(f_a-f_b)+\delta\rho_{ab}(\varepsilon_b-\varepsilon_a)=0,\qquad
\delta\rho_{ab}=V_{ab}\frac{f_a-f_b}{\varepsilon_a-\varepsilon_b}.
\end{equation}
At a degeneracy the quotient is $df/d\varepsilon$. Only one $l_k$ connects a given orbital pair, with modulus one, and $\mathrm{Tr}s_k^2=\tfrac12$. Six ordered pairs contribute a total weight of 3. They have equal zone averages by cubic symmetry, so $\langle\mathbf l\cdot\mathbf s\rangle=-3zX$ and $g=zX$, where
\begin{equation}
X=-\left\langle\frac{f_a-f_b}{\varepsilon_a-\varepsilon_b}\right\rangle_{\mathbf k},\qquad
\frac{\zeta_{\rm eff}}{\zeta}=\frac1{1-KX}.
\label{weak}
\end{equation}
Here $a,b$ are two different orbitals. The denominator sums the repeated passes of the feedback. As $KX$ approaches one the response diverges, and the linear formula can no longer be used.

\subsection{Full polarisation}

The opposite limit, for $n=4$, is a filled quartet and an empty doublet. Then $f_{3/2}-f_{1/2}=1$ and (\ref{split}) gives $\Delta_{\rm eff}=\tfrac32\zeta+U-3J$. The splitting falls by $3J$ at fixed $U$, with no further amplification because the occupations are saturated. The model metal below has strongly mixed bands: at $J=0$ its splitting is 0.55 eV, against 2.15 eV in this limit.

\section{How large is it?}

Take a simple-cubic model in which each orbital hops with amplitude $-t$ along the two axes of its plane, for example
\begin{equation}
\varepsilon_{xy}=-2t(\cos k_x+\cos k_y),
\end{equation}
with $k$ in inverse lattice constants. The round parameters are $t=0.5$ eV (band width 4 eV), $n=4$, $\zeta=0.10$ eV, $U=2.0$ eV and $k_BT=0.05$ eV. At fixed $U$ the self-consistent results, with the metal constrained to remain a uniform paramagnet, are as follows.

\begin{center}
\begin{tabular}{ccccc}
$J$ (eV) & $K$ (eV) & $\Delta_{\rm eff}$ (eV) & $\zeta_{\rm eff}/\zeta$ & $f_{3/2}-f_{1/2}$\\
0.0 & 2.0 & 0.552 & 3.68 & 0.201\\
0.1 & 1.7 & 0.388 & 2.59 & 0.140\\
0.2 & 1.4 & 0.302 & 2.01 & 0.108\\
0.3 & 1.1 & 0.247 & 1.65 & 0.088\\
0.4 & 0.8 & 0.210 & 1.40 & 0.075
\end{tabular}
\end{center}

Equation (\ref{split}) reproduces the first row as $0.150+2.0\times0.201=0.552$ eV, and the fourth as $0.150+1.1\times0.0884=0.247$ eV. Between them the Coulomb contribution falls from 0.402 to 0.097 eV, about a factor of four, although $K$ falls by only 45\%. The weaker field also leaves less polarisation to feed back.

The loop accounts for most of the enhancement at $J=0$. A single pass from the bare bands gives $0.100+2.0\times0.0355=0.171$ eV for the spin-orbit constant, against the converged 0.368 eV. One unconverged Fock correction would supply roughly a quarter of the increase.

The bare response is $X=0.350$ eV$^{-1}$ (the fourth digit depends on the $k$ mesh). Equation (\ref{weak}) predicts enhancements of 3.33 at $J=0$ and 1.63 at $J=0.3$ eV. The converged values, 3.68 and 1.65, are larger because $g(z)/z$ in this model exceeds $X$ at the $z$ reached: for $J=0$ it is $(0.201/1.5)/0.368=0.364$ eV$^{-1}$.

At $J=0.2$ eV, $g=0.0722$ and $g'=0.367$ eV$^{-1}$, so (\ref{slope}) gives
\begin{equation}
\frac{d\zeta_{\rm eff}}{dJ}=-\frac{3\times0.0722}{1-1.4\times0.367}\simeq-0.445,
\end{equation}
in agreement with a finite difference of self-consistent solutions. At $J=0.8$ eV, where $K=-0.4$ eV, the paramagnetic equation gives $\zeta_{\rm eff}=0.088$ eV, below the bare value. This illustrates the change of sign only, because the paramagnet is then unstable even to uniform ferromagnetism, as the next section shows. If $U-2J$ is held at 2.0 eV instead of $U$, then $J=0.3$ eV gives $\zeta_{\rm eff}=0.259$ eV rather than 0.165 eV. The reduction from 0.368 eV remains but is smaller.

\section{When the paramagnetic solution can be used}

Hund coupling weakens the spin-orbit feedback but strengthens ferromagnetism. Raise every up-spin occupation by $\delta$ and lower every down-spin one by $\delta$. The field on an up electron changes by
\begin{equation}
-U\delta-2U'\delta+2(U'-J)\delta=-(U+2J)\delta .
\end{equation}
With $D$ states per eV and site at the chemical potential, counting all six spin-orbitals, the uniform paramagnet without spin-orbit coupling becomes unstable to ferromagnetism when $(U+2J)D/6$ reaches one. Here $D=1.82$ (1.814 on the $k$ mesh of the numerical output, about 0.01 higher on a converged one). At $J=0.3$ eV the product is $2.6\times1.82/6=0.79$; at $J=0.8$ eV it is $3.6\times1.82/6=1.09$, beyond the limit. Other orders have their own conditions. At $J=0$ the inter-orbital product $KX=0.70$ exceeds the ferromagnetic one, 0.61, so ferromagnetism is not the only uniform instability to check.

For $J=0$ and 0.3 eV, an unrestricted Hartree--Fock iteration was also started from a random perturbation of the local density matrix. It returned to the cubic paramagnetic form, with the splitting given by (\ref{loop}) on the same mesh. This tests uniform on-site order near the solution, not order with a larger cell. Such order does compete here. For spin order at a wavevector $\mathbf q$, the band response at $\mathbf q$ takes the place of the uniform density of states. Without spin-orbit coupling, the largest product is then about 1.1 at $J=0$ and about 1.35 at $J=0.3$ eV, the latter near $\mathbf q=(\pi,0.69\pi,0.69\pi)$. The table therefore illustrates the feedback in a constrained paramagnet; it does not predict the stable phase of this model. The density of states at the chemical potential stays near 1.8 per eV and site in the $J=0$ solution, so the enhancement does not come from opening a gap. The numerical output gives the remaining checks.

\section{What to do in practice}

\begin{itemize}
\item Keep the complete local density matrix, including complex inter-orbital and spin-flip elements. A mean field retaining only occupations of real orbitals takes no field from $A$ and loses the effect.
\item Start from a $\zeta$ that does not already contain this exchange field, and iterate to convergence. To remove the field from a mean-field splitting, use $\zeta=\tfrac23[\Delta_{\rm eff}-K(f_{3/2}-f_{1/2})]$. The $J=0.3$ eV row gives $\tfrac23(0.247-0.097)=0.10$ eV.
\item Read $\Delta_{\rm eff}$ where the three orbital energies coincide, such as $\Gamma$ in this model. Elsewhere the band separation also contains kinetic-energy differences.
\item When comparing values of $J$, state whether $U$ or $U'=U-2J$ is fixed.
\item In a tetragonal crystal, give the $l_zs_z$ and $l_xs_x+l_ys_y$ parts separate coefficients and solve for both together, since the bands couple them. The antisymmetry argument still gives each a field $-(U'-J)A$, but the bands respond differently to the two parts, and orbital populations add a crystal-field shift.
\end{itemize}

The result is a static mean-field one. It omits the frequency dependence of the self-energy and the renormalisation of quasiparticles, so $\Delta_{\rm eff}$ should not be identified with a measured low-energy splitting without treating both. The interaction parameters must also belong to the $t_{2g}$ model in use, since (\ref{weak}) amplifies an error in $K$ as $KX$ approaches one.

\section*{Computed values}
\begin{verbatim}
hopping t = 0.50 eV, band width 8t = 4.00 eV
filling n = 4.0 electrons per site
bare zeta = 0.100 eV, bare splitting = 0.150 eV
U = 2.00 eV, kT = 0.050 eV (T = 580 K)
l.s levels in t2g: -0.50 -0.50 -0.50 -0.50 1.00 1.00
largest Fock-space energy error = 3.6e-15 eV
interband response X = 0.3496 1/eV
weak-coupling enhancement, J = 0.0 eV: 3.324
weak-coupling enhancement, J = 0.3 eV: 1.625
fixed U: J, K, zeta_eff, splitting (eV); enhancement; f3/2-f1/2
  0.0  2.0  0.3680  0.5520;  3.680;  0.2010
  0.1  1.7  0.2588  0.3882;  2.588;  0.1401
  0.2  1.4  0.2010  0.3015;  2.010;  0.1082
  0.3  1.1  0.1648  0.2472;  1.648;  0.0884
  0.4  0.8  0.1399  0.2098;  1.399;  0.0748
J = 0: g at bare zeta = 0.03547
J = 0: zeta after first pass = 0.1709 eV
J = 0.8 eV: K = -0.4 eV, zeta_eff = 0.0876 eV
J = 0.3 eV, U-2J fixed at 2.0 eV: zeta_eff = 0.2588 eV
J = 0.2 eV: g = 0.07215, g' = 0.3665 1/eV
d zeta_eff/dJ, finite difference = -0.4445 (eV/eV)
d zeta_eff/dJ, response formula = -0.4445 (eV/eV)
largest U*g' sampled = 0.748
unrestricted HF splitting, J = 0.0 eV, coarse mesh: 0.55316 eV
  scalar equation on the same mesh: 0.55316 eV
unrestricted HF splitting, J = 0.3 eV, coarse mesh: 0.24675 eV
  scalar equation on the same mesh: 0.24675 eV
density of states at mu, bare: 1.814 per eV per site
density of states at mu, J = 0 solution: 1.835 per eV per site
Stoner product at J = 0.3 eV, bare bands: 0.786
relative change of zeta_eff on finer mesh: 4.1e-04
\end{verbatim}
